\section*{When is a tungsten pillar in copper a ``cylinder'', and when is it a ``plate''?}

\textbf{Question.} A tungsten pillar of length 2000 nm and radius 100 nm sits deep inside copper wiring metal. Everything cools by 50 K, and I want the thermal misfit stress in the pillar. The Eshelby tensor has simple limits for a long circular cylinder and for a flat plate. Where do they come from, how long is ``long'', how flat is ``flat'', and do Poisson's ratio and the stiffness of the pillar move the answer?

\section*{Answer}

With equal stiffness in pillar and matrix, the cylinder limit is approached as $\ln(2t)/t^2$ and the plate limit linearly in $t$, where $t$ is length over diameter. A pillar $\kappa\gg1$ times stiffer than the matrix needs $t^2\gg\kappa\ln t$.

\subsection*{Conventions and dimensional analysis}

Model the pillar as a spheroid with semi-axes $a,a,c$, the last along $x_3$, and $t=c/a$. It is perfectly bonded to an infinite, isotropic, linear elastic matrix with Young's modulus $E$, shear modulus $\mu$ and Poisson's ratio $\nu$. The stress-free strain of the pillar relative to the matrix is the eigenstrain $e^*_{ij}$. Shear strains are tensor components, tensile stress is positive, and for equal moduli the strain inside is
\begin{equation}
e_{ij}=S_{ijkl}\,e^*_{kl},
\end{equation}
summed over all $k,l$, so that $e_{13}=2S_{1313}e^*_{13}$.

For thermal misfit $e^*_{ij}=\varepsilon\,\delta_{ij}$. Let the pillar have modulus $\kappa E$ and the same $\nu$. Linearity and dimensions then give
\begin{equation}
\sigma_{ij}=E\,\varepsilon\,F_{ij}(t,\nu,\kappa).
\end{equation}
The radius enters through $t$ alone: doubling both $a$ and $c$ leaves the stress unchanged.

\subsection*{One formula behind both limits}

Take first a plane-wave eigenstrain with wave vector along the unit vector $m$. Its strain has the form $(m_iU_j+m_jU_i)/2$, and force balance reads
\begin{equation}
U+\frac{m\,(m\cdot U)}{1-2\nu}=\frac{2\nu}{1-2\nu}\,e^*_{kk}\,m+2e^*m .
\end{equation}
The solution is
\begin{equation}
U=2e^*m+\frac{\nu e^*_{kk}-m\cdot e^*m}{1-\nu}\,m .
\end{equation}

The Fourier transform of the spheroid's shape function depends on $k$ through the length of $q=(ak_1,ak_2,ck_3)$. At the centre, the radial integral over $q$ therefore separates from the angular one, and it is normalised because the shape function equals 1 there. What remains is an average over uniformly distributed directions of $q$. Eshelby's theorem, for a uniform eigenstrain in an ellipsoid in an infinite homogeneous medium, extends the result from the centre to the whole interior:
\begin{align}
S_{ijkl}=\Big\langle &\tfrac12\left(m_im_k\delta_{jl}+m_im_l\delta_{jk}+m_jm_k\delta_{il}+m_jm_l\delta_{ik}\right)\nonumber\\
&+\frac{\nu\,m_im_j\delta_{kl}-m_im_jm_km_l}{1-\nu}\Big\rangle .
\end{align}
The azimuth of $m$ is uniform, and with $s$ uniform on $[0,1]$
\begin{equation}
m_3^2=\frac{s^2}{s^2+t^2(1-s^2)} .
\end{equation}

\textbf{Cylinder, $t\to\infty$.} Here $m_3\to0$, so $\langle m_1^2\rangle=1/2$, $\langle m_1^4\rangle=3/8$ and $\langle m_1^2m_2^2\rangle=1/8$:
\begin{align}
S_{1111}&=\frac{5-4\nu}{8(1-\nu)}, & S_{1122}&=\frac{4\nu-1}{8(1-\nu)}, & S_{1133}&=\frac{\nu}{2(1-\nu)},\nonumber\\
S_{1212}&=\frac{3-4\nu}{8(1-\nu)}, & S_{1313}&=\frac14, & S_{33kl}&=0 .
\end{align}

\textbf{Plate, $t\to0$.} Here $m\to(0,0,1)$:
\begin{equation}
S_{3333}=1,\qquad S_{3311}=S_{3322}=\frac{\nu}{1-\nu},\qquad S_{1313}=S_{2323}=\frac12,
\end{equation}
and every component giving an in-plane strain $e_{11}$, $e_{22}$ or $e_{12}$ vanishes.

\subsection*{Leading corrections in the aspect ratio}

Two averages carry all the shape dependence: $L=\langle m_3^2\rangle$ and $Q=\langle m_3^2(1-m_3^2)\rangle$. Differentiating the integrand of $L$ with respect to $t$ shows that $Q=-(t/2)\,dL/dt$. The integral itself is
\begin{equation}
L=\begin{cases}\dfrac{1}{t^2-1}\left[\dfrac{t\,\operatorname{arcosh}t}{\sqrt{t^2-1}}-1\right], & t>1,\\
\dfrac{1}{1-t^2}\left[1-\dfrac{t\arccos t}{\sqrt{1-t^2}}\right], & t<1.\end{cases}
\end{equation}
The components become
\begin{align}
S_{3333}&=L+\frac{Q}{1-\nu}, & S_{3311}&=\frac{2\nu L-Q}{2(1-\nu)},\nonumber\\
S_{1133}&=\frac{\nu(1-L)-Q}{2(1-\nu)}, & S_{1313}&=\frac{1+L}{4}-\frac{Q}{2(1-\nu)},\nonumber\\
S_{1122}&=\frac{4\nu(1-L)-(1-L-Q)}{8(1-\nu)}, & S_{1212}&=\frac{1-L}{2}-\frac{1-L-Q}{8(1-\nu)},
\end{align}
and $S_{1111}=S_{1122}+2S_{1212}$.

For $t\gg1$, $\operatorname{arcosh}t\simeq\ln 2t$ gives
\begin{equation}
L\simeq\frac{\ln 2t-1}{t^2},\qquad Q\simeq\frac{\ln 2t-\frac32}{t^2}.
\end{equation}
Inserted above, these give the leading correction to each cylinder component, for instance
\begin{equation}
S_{3333}\simeq\frac{1}{t^2}\left[\ln 2t-1+\frac{\ln 2t-\frac32}{1-\nu}\right].
\end{equation}

For $t\ll1$, $L\simeq1-\pi t/2$ and $Q\simeq\pi t/4$, hence
\begin{align}
S_{3333}&\simeq1-\frac{\pi t(1-2\nu)}{4(1-\nu)}, & S_{3311}&\simeq\frac{\nu}{1-\nu}-\frac{\pi t(1+4\nu)}{8(1-\nu)},\nonumber\\
S_{1313}&\simeq\frac12-\frac{\pi t(2-\nu)}{8(1-\nu)}, & S_{1111}&\simeq\frac{\pi t(13-8\nu)}{32(1-\nu)} .
\end{align}

\subsection*{Thermal misfit with equal moduli}

For $e^*_{ij}=\varepsilon\delta_{ij}$ the average collapses to $e_{ij}=\varepsilon\,\frac{1+\nu}{1-\nu}\langle m_im_j\rangle$. Hooke's law applied to $e_{ij}-\varepsilon\delta_{ij}$ then gives
\begin{equation}
\sigma_{33}=-\frac{E\varepsilon}{1-\nu}(1-L),\qquad
\sigma_{11}=\sigma_{22}=-\frac{E\varepsilon}{1-\nu}\,\frac{1+L}{2}.
\end{equation}
A long fibre carries the full $E\varepsilon/(1-\nu)$ along its axis and half of it sideways. A plate carries nothing along its normal and the full value in its plane.

The crossovers follow from $L(t)$:
\begin{itemize}
\item The axial stress is within a fraction $\delta$ of the fibre limit when $L<\delta$. For $\delta=$ 5\,\% this means $t>$ 5.41.
\item Axial and lateral stresses are equal at $L=1/3$, the sphere $t=1$.
\item The axial stress is half its fibre value at $L=1/2$, which is $t=$ 0.551.
\item It has dropped to the fraction $\delta$ of its fibre value at $t\simeq2\delta/\pi$. The full $L$ gives $t=$ 0.0332 for the same $\delta$.
\end{itemize}

\subsection*{Small and large Poisson's ratio}

For the cylinder, expansion at $\nu\ll1$ gives
\begin{equation}
S_{1111}\simeq\frac{5+\nu}{8},\quad S_{1122}\simeq\frac{3\nu-1}{8},\quad S_{1133}\simeq\frac{\nu}{2},\quad S_{1212}\simeq\frac{3-\nu}{8}.
\end{equation}
Near incompressibility, with $\eta=\frac12-\nu\ll1$,
\begin{equation}
S_{1111}\simeq\frac34-\frac{\eta}{2},\quad S_{1122}\simeq\frac14-\frac{3\eta}{2},\quad S_{1133}\simeq\frac12-2\eta,\quad S_{1212}\simeq\frac14+\frac{\eta}{2}.
\end{equation}
The crossover is $\nu=1/4$, where $S_{1122}$ changes sign. For the plate, $S_{3311}$ runs from $\nu$ at small $\nu$ to $1-4\eta$, and the linear correction to $S_{3333}$ vanishes at $\nu=1/2$.

\subsection*{Stiffness contrast: the long pillar}

Replace the pillar by matrix material with an equivalent eigenstrain $\mathrm{diag}(p,p,q)$ that produces the same strain and stress. The cylinder tensor gives $e_{33}=0$ and $e_{11}=(p+\nu q)/[2(1-\nu)]$. Hooke's law in the matrix material turns this into $\sigma_{11}=-2\mu e_{11}$. In the pillar itself $\sigma_{11}=2\kappa\mu\,[e_{11}-(1+\nu)\varepsilon]/(1-2\nu)$ and $\sigma_{33}=2\nu\sigma_{11}-\kappa E\varepsilon$. Therefore
\begin{equation}
e_{11}=\frac{\kappa(1+\nu)}{\kappa+1-2\nu}\,\varepsilon,\qquad
\sigma_{33}=-\kappa E\varepsilon\,\frac{\kappa+1}{\kappa+1-2\nu}.
\end{equation}
The crossover is at $\kappa=1-2\nu$. For $\kappa$ far below it, $e_{11}\simeq\frac{\kappa(1+\nu)}{1-2\nu}\varepsilon\left(1-\frac{\kappa}{1-2\nu}\right)$. Far above it, $e_{11}\simeq(1+\nu)\varepsilon\left(1-\frac{1-2\nu}{\kappa}\right)$.

\subsection*{Stiffness contrast: finite length}

For any $t$, equal Poisson's ratios reduce the equivalence condition to $\kappa(e_{ij}-\varepsilon\delta_{ij})=e_{ij}-e^{**}_{ij}$ with $e^{**}=\mathrm{diag}(p,p,q)$, that is
\begin{equation}
\left[1+(\kappa-1)\bar S\right]\begin{pmatrix}p\\q\end{pmatrix}=\kappa\varepsilon\begin{pmatrix}1\\1\end{pmatrix},\qquad
\bar S=\begin{pmatrix}S_{1111}+S_{1122}&S_{1133}\\2S_{3311}&S_{3333}\end{pmatrix}.
\end{equation}
The strains are $(e_{11},e_{33})^T=\bar S(p,q)^T$, and the axial stress is
\begin{equation}
\sigma_{33}=E\,\frac{2\nu(e_{11}-p)+(1-\nu)(e_{33}-q)}{(1+\nu)(1-2\nu)} .
\end{equation}

Now let $\kappa$ and $t$ both grow, with $\kappa\ln(2t)/t^2$ held fixed. The lateral stress stays of order $E\varepsilon$ while the axial one is of order $\kappa E\varepsilon$, so $q\simeq-\sigma_{33}/E$ and $p\simeq\nu\sigma_{33}/E$. Then $e_{33}=-g\,\sigma_{33}/E$ with $g=S_{3333}-2\nu S_{3311}$, and $\sigma_{33}\simeq\kappa E(e_{33}-\varepsilon)$ yields
\begin{equation}
\sigma_{33}\simeq-\frac{\kappa E\varepsilon}{1+\kappa g},\qquad
g\simeq\frac{1+\nu}{t^2}\left[2\ln 2t-\frac{5-4\nu}{2(1-\nu)}\right].
\end{equation}
For $\kappa g\ll1$ the stress is $-\kappa E\varepsilon(1-\kappa g)$, set by the pillar's modulus. For $\kappa g\gg1$ it is $-(E\varepsilon/g)[1-1/(\kappa g)]$, set by the matrix and the shape. The crossover $\kappa g=1$ lies at $t\sim\sqrt{\kappa\ln t}$ up to a factor of order one. With the copper value of $\nu$ found below, it sits at $t=$ 26.4 for an assumed $\kappa=$ 100 and at $t=$ 375 for an assumed $\kappa=$ 10000. The logarithm makes $t$ grow faster than $\sqrt\kappa$.

\subsection*{Numbers for your pillar}

Compiled room-temperature constants of copper (D.~N.~Blaschke) are $C_{11}=$ 168.3, $C_{12}=$ 121.2 and $C_{44}=$ 75.7 GPa. I treat the matrix as an untextured polycrystal with bulk modulus $B=(C_{11}+2C_{12})/3$ and with $\mu$ taken as the mean of the Voigt and Reuss values
\begin{equation}
\mu_V=\frac{C_{11}-C_{12}+3C_{44}}{5},\qquad
\mu_R=\frac{5(C_{11}-C_{12})C_{44}}{4C_{44}+3(C_{11}-C_{12})}.
\end{equation}
Then $\nu=(3B-2\mu)/[2(3B+\mu)]=$ 0.345, above the sign change of $S_{1122}$, and $E=2\mu(1+\nu)=$ 128 GPa.

The expansion coefficient of copper is 16.5 ppm/K (293 K, Kaye and Laby Online). For the pillar I assume 4.5 ppm/K, $\kappa=$ 3 and the Poisson's ratio of the matrix. The pillar results are therefore those of a model. With both coefficients held constant, the misfit after cooling is $\varepsilon=$ 0.0600\,\%. It is positive, because the copper shrinks more, and the pillar is compressed.

Your pillar has $t=$ 10. Its axial compression $-\sigma_{33}$, in MPa, compares with other shapes as follows.

\begin{center}
\begin{tabular}{lcc}
$t$ & $\kappa=1$ & $\kappa=$ 3\\ \hline
2 & 96.6 & 148\\
5 & 110 & 217\\
10 & 115 & 251\\
20 & 116 & 268\\
$\infty$ & 117 & 278
\end{tabular}
\end{center}

At your aspect ratio the cylinder limit overstates the magnitude of the stress. The shortfall from the limit is 2.0\,\% for equal moduli and 9.5\,\% for the stiffer pillar. To come within 5\,\% of the limit, the stiffer pillar needs $t=$ 15.6, against 5.41 for equal moduli. At your radius that is a length of 3120 nm.